\section*{Velocity-squared energy-loss straggling of slow ions in an electron gas}

\section{Result and conditions}

An ion of charge $Z_1e$ moves with fixed velocity $\mathbf v$ through a uniform electron gas at zero temperature. Let $W$ be the variance of its energy loss per unit path. To lowest order in $Z_1$,
\begin{equation}
W=\frac{4Z_1^2}{\pi v^2}\int_0^\infty\frac{dk}{k}\int_0^{kv}d\omega\,\omega^2L(k,\omega),\qquad L=\operatorname{Im}\frac{-1}{\varepsilon(k,\omega)} .
\label{eq:W}
\end{equation}
In the random-phase approximation (RPA), at speeds far below the Fermi velocity, this becomes
\begin{equation}
W=Cv^2,\qquad C=\frac{Z_1^2}{\pi}\int_0^{2k_F}\frac{dk}{\varepsilon(k,0)^2}.
\label{eq:C}
\end{equation}

Rydberg atomic units are used: $\hbar=1$, $m=1/2$, $e^2=2$. Energies, including the temperature $T$, are in Ry and lengths in $a_0$. An electron of wavenumber $q$ has energy $q^2$ and speed $2q$, so the Fermi velocity is $v_F=2k_F$ and the Bohr velocity is 2. In Hartree units $v$ is halved, $W$ is divided by 4 and the stopping power $S$ by 2. The coefficients $W/v^2$ and $S/v$ therefore have the same numerical values in both systems.

\section{From the loss function to the variance}

\subsection{Density fluctuations}

Let $\rho_{\mathbf k}=\sum_je^{-i\mathbf k\cdot\mathbf r_j}$, let $\Omega$ be the volume and $V_k=4\pi e^2/k^2=8\pi/k^2$. An external potential energy $\phi\,\rho_{-\mathbf k}e^{-i\omega t}$ plus its Hermitian conjugate, switched on slowly, gives the excited state $n$ a first-order amplitude with denominator $\omega-\omega_{n0}+i0$. The conjugate term gives the opposite frequency. The part of $\langle\rho_{\mathbf k}\rangle$ varying as $e^{-i\omega t}$ is thus
\begin{equation}
\phi\sum_n|\langle n|\rho_{-\mathbf k}|0\rangle|^2
\left[\frac1{\omega-\omega_{n0}+i0}-\frac1{\omega+\omega_{n0}+i0}\right],
\end{equation}
where inversion symmetry makes the matrix elements for $\mathbf k$ and $-\mathbf k$ contribute equally. The induced potential energy is $V_k/\Omega$ times this expression. The ratio of total to external potential is $1/\varepsilon$. Since $\operatorname{Im}(x+i0)^{-1}=-\pi\delta(x)$, for $\omega>0$
\begin{equation}
L(k,\omega)=\frac{\pi V_k}{\Omega}\sum_n|\langle n|\rho_{-\mathbf k}|0\rangle|^2\delta(\omega-\omega_{n0}).
\label{eq:L}
\end{equation}

\subsection{Transition rate and second moment}

The ion at $\mathbf vt$ acts on the electrons through
\begin{equation}
H'(t)=-\frac{Z_1}{\Omega}\sum_{\mathbf k\ne0}V_k\rho_{-\mathbf k}e^{-i\mathbf k\cdot\mathbf vt}.
\end{equation}
Each term transfers momentum $\mathbf k$ and energy $\omega=\mathbf k\cdot\mathbf v$. Ion recoil is neglected here. Different $\mathbf k$ lead to final states of different total momentum and do not interfere. The golden rule and Eq.~\eqref{eq:L} give the event rate in time,
\begin{align}
\Gamma&=2\pi Z_1^2\sum_{\mathbf k}\frac{V_k^2}{\Omega^2}
\sum_n|\langle n|\rho_{-\mathbf k}|0\rangle|^2\delta(\omega_{n0}-\mathbf k\cdot\mathbf v)\nonumber\\
&=2Z_1^2\sum_{\mathbf k}\frac{V_k}{\Omega}L(k,\mathbf k\cdot\mathbf v)
=\frac{2Z_1^2}{\pi^2}\int_{\mathbf k\cdot\mathbf v>0}\frac{d^3k}{k^2}L(k,\mathbf k\cdot\mathbf v).
\end{align}
The last step uses $\sum_{\mathbf k}\to\Omega\int d^3k/(2\pi)^3$. The gas starts in its ground state, so it can only gain energy; hence $\mathbf k\cdot\mathbf v>0$.

Write $d^3k=2\pi k^2\,dk\,d\mu$ with $\omega=kv\mu$ and $d\mu=d\omega/(kv)$. Division by $v$ converts the rate in time to a rate in path:
\begin{equation}
\frac{\Gamma}{v}=\frac{4Z_1^2}{\pi v^2}\int\frac{dk}{k}\int_0^{kv}d\omega\,L .
\label{eq:rate}
\end{equation}

At weak coupling the events are taken as independent. Sort them into small cells of transfer $\omega_i$, with counts $N_i$ over a path $\Delta x$. Each count is a Poisson variable, with variance equal to its mean, so
\begin{equation}
\operatorname{Var}\Big(\sum_iN_i\omega_i\Big)=\sum_i\omega_i^2\langle N_i\rangle .
\end{equation}
The variance per path is therefore Eq.~\eqref{eq:rate} with $\omega^2$ under the integral, which is Eq.~\eqref{eq:W}. One factor $\omega$ instead gives $S$. The square is that of each transfer, not of its difference from the mean transfer, because the number of events also fluctuates.

\section{The low-frequency electron gas}

\subsection{Imaginary part}

In the RPA the electrons respond independently to the total potential. Then $\varepsilon=1-V_k\chi_0$, where $\chi_0$ is the independent-electron response per volume. With two spins, and $f$ the Fermi occupation,
\begin{equation}
\operatorname{Im}\varepsilon=\pi V_k\,2\!\int\!\frac{d^3q}{(2\pi)^3}f_q(1-f_{|\mathbf q+\mathbf k|})
\delta(\omega-k^2-2\mathbf q\cdot\mathbf k).
\end{equation}
Let $p$ be the component of $\mathbf q$ along $\mathbf k$. The delta function fixes $p=p_0=(\omega-k^2)/(2k)$ and contributes $1/(2k)$. The initial state is occupied if $q_\perp^2<k_F^2-p_0^2$; the final state is empty if $q_\perp^2>k_F^2-(p_0+k)^2$. For $\omega<2k_Fk-k^2$ both bounds are positive, and the allowed ring has area
\begin{equation}
\pi[(p_0+k)^2-p_0^2]=\pi(k^2+2p_0k)=\pi\omega .
\end{equation}
Collecting factors,
\begin{equation}
\operatorname{Im}\varepsilon=\pi\,\frac{8\pi}{k^2}\,\frac{2}{8\pi^3}\,\frac{\pi\omega}{2k}=\frac{\omega}{k^3}.
\label{eq:im}
\end{equation}
As $\omega\to0$ this holds for $k<2k_F$. Beyond $2k_F$ no low-energy pair can be made, since no vector that long joins two points of the Fermi surface.

\subsection{Static screening}

At $\omega=0$ the two denominators of the response are equal and add. Transitions between two occupied states cancel in pairs, so the sum may run over all final states with a principal value:
\begin{equation}
\chi_0(k,0)=-\frac{4}{8\pi^3}\,\mathrm P\!\!\int_{-k_F}^{k_F}\!\frac{\pi(k_F^2-p^2)}{k^2+2pk}dp
=-\frac1{4\pi^2k}\,\mathrm P\!\!\int_{-k_F}^{k_F}\!\frac{k_F^2-p^2}{p+s}dp,
\end{equation}
with $s=k/2$. Writing $k_F^2-p^2=(k_F^2-s^2)-(p-s)(p+s)$ gives
\begin{equation}
\mathrm P\!\!\int_{-k_F}^{k_F}\!\frac{k_F^2-p^2}{p+s}dp=(k_F^2-s^2)\ln\left|\frac{k_F+s}{k_F-s}\right|+2sk_F .
\end{equation}
With $z=s/k_F=k/(2k_F)$ and $k_{TF}^2=4k_F/\pi$,
\begin{equation}
\varepsilon(k,0)=1+\frac{k_{TF}^2}{k^2}\left[\frac12+\frac{1-z^2}{4z}\ln\left|\frac{1+z}{1-z}\right|\right].
\label{eq:static}
\end{equation}

\subsection{The quadratic law}

Let $u=\omega/k\le v$. The real part of $\varepsilon$ is even in $u$, so away from $k=2k_F$ it differs from its static value at order $u^2$. The imaginary part is $u/k^2$. Even at small $k$ its ratio to the real part is about $u/k_{TF}^2$, which is small. Thus, to leading order,
\begin{equation}
L(k,\omega)=\frac{\operatorname{Im}\varepsilon}{|\varepsilon|^2}
\simeq\frac{\omega}{k^3\varepsilon(k,0)^2}\quad(k<2k_F),
\end{equation}
and zero for larger $k$. There is no undamped plasmon loss for $v<v_F$: a mode outside the pair continuum needs $\omega>k^2+2k_Fk$, whereas $\omega\le kv$. Insertion into Eq.~\eqref{eq:W} gives
\begin{equation}
W=\frac{4Z_1^2}{\pi v^2}\int_0^{2k_F}\frac{dk}{k}\frac1{k^3\varepsilon(k,0)^2}\frac{(kv)^4}{4}
=\frac{Z_1^2v^2}{\pi}\int_0^{2k_F}\frac{dk}{\varepsilon(k,0)^2}.
\end{equation}
This is Eq.~\eqref{eq:C}. The stopping power has $(kv)^3/3$ in place of $(kv)^4/4$:
\begin{equation}
S=Bv,\qquad B=\frac{4Z_1^2}{3\pi}\int_0^{2k_F}\frac{dk}{k\,\varepsilon(k,0)^2}.
\end{equation}
At small $k$, $\varepsilon^{-2}\simeq k^4/k_{TF}^4$, so both integrals converge.

The power of $v$ can be read off for other media. If $L=A(k)\omega^s$ at low frequency and the $k$ integral converges, the inner integral varies as $v^{s+3}$ and $W\propto v^{s+1}$. The quadratic law needs $s=1$. In an insulator $L$ vanishes below the gap, and the law fails.

For a dense gas, $k_{TF}\ll k_F$, the bracket in Eq.~\eqref{eq:static} may be set to 1 where screening is strong. Then
\begin{equation}
\int_0^{2k_F}\!\frac{dk}{\varepsilon^2}\simeq2k_F-\int_0^\infty\!\frac{2k^2k_{TF}^2+k_{TF}^4}{(k^2+k_{TF}^2)^2}dk
=2k_F-\frac{3\pi}{4}k_{TF}.
\end{equation}
Screening is then a correction to $C\simeq2k_FZ_1^2/\pi$. At the density of the example below this expansion would be negative, and the full integral is needed.

\section{Corrections at finite speed}

The sharp cutoff at $2k_F$ might suggest an error of relative order $v$. Set $k=2k_F+\delta$. For $|\delta|<u$ the inner circle of the ring has vanished, and
\begin{equation}
k^3\operatorname{Im}\varepsilon=k_F^2-p_0^2\simeq k_F(u-\delta).
\end{equation}
Its integral over $-u<\delta<u$ is $2k_Fu^2$. The sharp step has height $ku\simeq2k_Fu$ over $-u<\delta<0$, with the same integral. The first correction therefore cancels. The next is of relative order $v^2$, up to a logarithm from the term $(1-z)\ln|1-z|$ in Eq.~\eqref{eq:static}.

The full integral \eqref{eq:W}, evaluated for density parameter $r_s=2$, agrees. At $v/v_F=0.02$, 0.05, 0.10 and 0.20, the ratio $W/(Cv^2)$ is 1.0005, 1.0026, 1.0079 and 1.023. Its excess over 1, divided by $(v/v_F)^2$, is about 1.3, 1.0, 0.8 and 0.6. This slow rise toward low speed is consistent with the logarithm. At $v/v_F=0.40$ the leading law is still within 6\% of the full integral.

\section{Pauli blocking and temperature}

\subsection{Counting collisions}

In the frame of the heavy ion an electron scatters elastically. In the laboratory frame it gains $\mathbf k\cdot\mathbf v$. At $T=0$ it must cross the Fermi level, so the participating electrons lie in a shell whose energy width is proportional to $v$. The squared transfer brings $v^2$, and the conversion from time to path brings $1/v$. The product is $v^2$. Without blocking, the number of participants would not vanish with $v$, and $W$ would be linear in $v$.

A direct Monte Carlo sum over electron collisions, using the static screened potential at $v/v_F=0.05$, gave 1.001 times $Cv^2$ and 1.000 times $Bv$. This tests the prefactors without using the loss function. With blocking removed, raising $v/v_F$ from 0.02 to 0.04 multiplied the variance by 2.005.

\subsection{The thermal limit}

In a thermal gas the ion can also gain energy. Detailed balance makes the spectrum of density fluctuations at $-\omega$ equal to $e^{-\omega/T}$ times that at $+\omega$. The loss function measures their difference, so losses carry the weight $L/(1-e^{-\omega/T})$ and gains $e^{-\omega/T}$ times as much. Both contribute positively to the second moment:
\begin{equation}
L\,\frac{1+e^{-\omega/T}}{1-e^{-\omega/T}}=L\coth\frac{\omega}{2T}.
\end{equation}
Hence
\begin{equation}
W_T=\frac{4Z_1^2}{\pi v^2}\int\frac{dk}{k}\int_0^{kv}d\omega\,\omega^2L\coth\frac{\omega}{2T}.
\label{eq:T}
\end{equation}
For $k_Fv\ll T$, $\coth(\omega/2T)\simeq2T/\omega$ and $W_T\to2TS$, which is linear in $v$. The quadratic law thus requires thermal energies small compared with typical transfers. If also $T\ll k_F^2$, the zero-temperature $L$ may be kept. For $T=0.01$ Ry and $v=0.02$, Eq.~\eqref{eq:T} then gives $W_T/W=1.346$, and the collision sum with thermal occupations gives 1.352.

\section{Example: a 1 keV proton}

Take $r_s=2$, $Z_1=1$ and a layer 2.0 nm thick. The density is roughly that of the valence electrons of aluminium, which has $r_s=2.07$; that value would lower the $W$ found below from 89 to $84\ \mathrm{eV^2/nm}$. Here $k_F=0.960\,a_0^{-1}$ and $k_{TF}^2=1.222\,a_0^{-2}$. Quadrature gives $\int dk/\varepsilon^2=0.4989\,a_0^{-1}$ and $\int dk/(k\varepsilon^2)=0.3731$, so
\begin{equation}
C=\frac{0.4989}{\pi}=0.1588,\qquad B=\frac{4(0.3731)}{3\pi}=0.158 .
\end{equation}
The proton speed is $v=0.400$, or $0.208\,v_F$. Therefore
\begin{align}
W&=0.1588(0.400)^2=0.0254\ \mathrm{Ry^2}/a_0=88.9\ \mathrm{eV^2/nm},\\
S&=0.158(0.400)=0.063\ \mathrm{Ry}/a_0=16.3\ \mathrm{eV/nm}.
\end{align}
The mean loss in the layer is $16.3\times2.0=32.6$ eV, with standard deviation $\sqrt{88.9\times2.0}=13.3$ eV. Slowing by 32.6 eV lowers $W$ by 3.3\% across the layer, so holding $v$ fixed is adequate here.

For a transport code, $v^2\propto E$ gives
\begin{equation}
W\simeq0.089\,E\ \mathrm{eV^2/nm}\qquad(E\text{ in eV}),
\end{equation}
for protons at this density, at speeds well below the Fermi velocity and within the linear RPA. The corrections estimated in the next section can change this coefficient by tens of per cent, and they do not all have the same sign. The layer produces on average 7.7 excitations. A Gaussian with the mean and width above would give some negative losses, which are impossible at $T=0$. For steps this thin, sampling the individual transfers from Eq.~\eqref{eq:rate} avoids that defect.

\section{Limits of the example}

\subsection{Effects within the electron gas}

At this speed the full dielectric integral exceeds $Cv^2$ by 2.4\%. Two approximations in the screening matter more.

The first is the neglect of exchange between the responding electrons. The Hubbard local field, $G=k^2/[2(k^2+k_F^2)]$, replaces $V_k$ by $V_k(1-G)$ in the electrons' response. The static $\varepsilon$ in Eq.~\eqref{eq:C} then becomes $1+(1-G)(\varepsilon-1)$. This multiplies $C$ by 1.24. The factor depends on the local field chosen: a local-density form with exchange and correlation, for which $G\propto k^2$, gives 1.46.

The second is the lowest-order treatment of a proton, which is not a weak perturbation at $r_s=2$. The Born amplitude of the screened potential is $f=2Z_1/(k^2\varepsilon)$, so $Z_1^2/\varepsilon^2=k^4|f|^2/4$. It is tempting to insert the full amplitude $f$ and write
\begin{equation}
C_{\rm count}=\frac1{4\pi}\int_0^{2k_F}k^4|f(k)|^2dk .
\end{equation}
This still counts collisions as independent events, which is correct only for weak scattering. In a filled Fermi sea the exclusion principle correlates strong collisions.

For independent electrons the variance can be found without that assumption. Let $H_0$ be the kinetic energy of one electron and $U$ its evolution operator. The final energy is the sum over electrons of $U^\dagger H_0U$. The initial state is a Slater determinant of eigenstates of $H_0$, so the variance of the energy transfer is
\begin{equation}
\sum_{i\,\mathrm{occupied}}\ \sum_{j\,\mathrm{empty}}|\langle j|U^\dagger H_0U|i\rangle|^2 .
\end{equation}
Counting would use $|\langle j|U|i\rangle|^2(\epsilon_i-\epsilon_j)^2$ instead. The two agree at lowest order in the potential. In one dimension, with reflection probability $R$, the exact variance is proportional to $R(1-R)$ and the counted one to $R$.

At low $v$ the participating electrons lie at the Fermi level and scatter elastically in the ion frame. Let $\mathcal S$ be the scattering matrix between directions $\mathbf n$ and $\mathbf n'$, and let $\mu$ be the cosine of the angle to $\mathbf v$. The energy transfer is $k_Fv$ times the change of $\mu$, so the operator needed is $A=\mathcal S^\dagger\mu\,\mathcal S-\mu$. In the ion frame the Fermi sphere is shifted, which leaves an energy window $k_Fv|\mu-\mu'|$ in which one direction is occupied and the other empty. With two spins, and each pair of directions counted once,
\begin{equation}
C=\frac{k_F^3}{2\pi}\int d\mathbf n\,d\mathbf n'\,|A(\mathbf n,\mathbf n')|^2\,|\mu-\mu'| .
\end{equation}
The power $v^2$ survives; the coefficient changes.

As an estimate, take the potential energy $-2e^{-\alpha r}/r$. In a large sphere, each partial wave and spin gains $\delta_l/\pi$ states below the Fermi level. Neutrality therefore requires the Friedel sum rule
\begin{equation}
\frac2\pi\sum_l(2l+1)\delta_l(k_F)=1 .
\end{equation}
This fixes $\alpha=1.254\,a_0^{-1}$ and gives 0.89 times the linear $C$. The same potential multiplies the stopping coefficient $B$ by 1.28, so the mean loss of the example is also uncertain by tens of per cent. The factor depends on the assumed shape of the potential. If the screening charge density instead falls as $e^{-\beta r}$, the same sum rule gives $\beta=1.82\,a_0^{-1}$ and a factor of 0.97. Independent counting would give 1.37 and 1.64 for these two potentials, so the Pauli correlations change even the sign of the correction. The ratio labelled ``nonlinear C'' in the numerical output is the counting value $C_{\rm count}$.

Taken separately, the local-field correction gives about 110 to $130\ \mathrm{eV^2/nm}$ and the nonlinear one about 79 to $86\ \mathrm{eV^2/nm}$, depending on these choices. Both alter the same screening, so their factors should not simply be multiplied. They act in opposite directions, so these estimates do not fix the sign of the total error of the linear RPA value. An error of tens of per cent is possible.

Room temperature is negligible. At 300 K the factor $\coth(\omega/2T)$ in Eq.~\eqref{eq:T} raises $W$ by a fraction $3\times10^{-8}$. The thermal change of $L$ itself, left out of that equation when the zero-temperature $L$ is kept, is larger but still tiny. It scales as $(T/k_F^2)^2\approx4\times10^{-6}$, with a coefficient of about 0.08 at this speed, so it raises $W$ by about $3\times10^{-7}$. Equation~\eqref{eq:T} would double $W$ at a proton energy of 0.028 eV, but there the fixed-velocity model is itself poor. The largest ratio of recoil energy to $2k_Fv$ is 0.0026 at 1 keV and scales as $1/v$, reaching about 0.5 at 0.028 eV.

\subsection{Comparison with a real target}

Aluminium has nuclei and core electrons as well as a nearly free electron gas. The largest single electronic transfer in the model is $(2k_F+v)v=12.6$ eV, well below the roughly 70 eV needed to excite its outermost core shell. Core electrons move faster than those of the gas and are not bound by this limit, so the comparison suggests, but does not prove, that core excitation is rare. The nuclei cannot be ignored. For atoms with $Z=13$, mass 27 u and three valence electrons each, binary collisions in the universal ZBL potential add $124\ \mathrm{eV^2/nm}$. The atom density here is the one implied by $r_s=2$; at $r_s=2.07$ all nuclear terms are about 10\% smaller. This exceeds the electronic $89\ \mathrm{eV^2/nm}$, although nuclear stopping is only 3.0 eV/nm. The difference comes from rare, large transfers, up to 139 eV.

Collisions that deflect the proton by less than $10^\circ$ supply only $0.11\ \mathrm{eV^2/nm}$ of the nuclear part. For protons that suffer no larger deflection, the electronic term therefore dominates within this estimate. They are only about 60\% of the beam, since the layer gives on average 0.5 collisions beyond $10^\circ$. Protons that return to the forward direction after several large deflections are not covered. A calculation of implanted depth must include both terms. Crystal channelling, which would change the nuclear part, is left out. The numerical output gives the values behind these comparisons.

\section*{Values computed for the example and the checks}
\begin{verbatim}
density parameter rs = 2.0 a0
Fermi wavenumber kF = 0.9596 1/a0
Fermi energy = 12.53 eV
Fermi velocity 2kF = 1.9192 a0 Ry/hbar
kTF squared = 1.2218 1/a0^2
integral of 1/eps^2 = 0.4989 1/a0
integral of 1/(k eps^2) = 0.3731 (no unit)
C = W/v^2 = 0.1588 Rydberg units
B = S/v = 0.1583 Rydberg units
v/vF = 0.02: full W/(C v^2) = 1.00053
v/vF = 0.05: full W/(C v^2) = 1.00255
v/vF = 0.10: full W/(C v^2) = 1.00786
v/vF = 0.20: full W/(C v^2) = 1.02263
v/vF = 0.40: full W/(C v^2) = 1.05900
exponent of v between v/vF 0.02 and 0.05 = 2.0022
collision sum / formula at v/vF = 0.05: W 1.001
collision sum / formula at v/vF = 0.05: S 1.000
no Pauli blocking: W(2v)/W(v) = 2.005
thermal test (T=0.01 Ry, v=0.02): W(T)/W(0) = 1.346
same from collision sum = 1.352
proton energy = 1000 eV
proton speed = 0.4001 a0 Ry/hbar
proton speed / Fermi velocity = 0.208
W = 0.02543 Ry^2/a0
W = 88.9 eV^2/nm
S = 0.06336 Ry/a0
S = 16.29 eV/nm
layer thickness = 2.0 nm
mean loss in layer = 32.6 eV
standard deviation of loss = 13.3 eV
mean number of excitations in layer = 7.7
full dielectric W / leading W = 1.0241
full dielectric S / leading S = 1.0129
Hubbard local field: C / RPA C = 1.240
Friedel Yukawa screening constant = 1.254 1/a0
nonlinear C / linear C = 1.366
nonlinear B / linear B = 1.279
thermal excess of W at 300 K = 3.0e-08
proton energy where 300 K doubles W = 0.028 eV
largest recoil energy / (2kF v) = 0.0026
fall of W across layer from slowing = 3.3 %
largest single electronic transfer = 12.6 eV
nuclear straggling = 124.4 eV^2/nm
part deflected by less than 10 deg = 0.11 eV^2/nm
nuclear stopping = 3.04 eV/nm
largest nuclear transfer = 139 eV
\end{verbatim}
